# Thermal wave in a half-space: penetration depth, phase lag and surface impedance

## 1. Premises and conventions

A homogeneous, isotropic solid fills the half-space $x\ge 0$. Its surface is the plane $x=0$, and $x$ increases into the solid. The following premises hold throughout.

1. The temperature depends on $x$ and on the time $t$, and on no other coordinate.
2. The thermal conductivity $k>0$ and the heat capacity per volume $C>0$ are constants.
3. Heat flows by Fourier's law, and no heat is generated inside the solid.
4. The temperature stays bounded as $x\to\infty$.

The temperature is written as $T_m+\theta(x,t)$, where $T_m$ is a uniform and constant mean temperature. The surface condition is

$$
\theta(0,t)=T_0\cos\omega t,\qquad T_0>0,\quad \omega=2\pi f>0, \tag{1}
$$

with $f$ the frequency of the temperature oscillation. The heat flux $q$ is the power per area carried in the direction of increasing $x$, so a positive surface flux enters the solid.

Oscillating quantities are represented by complex amplitudes with the time factor $\exp(+i\omega t)$; the physical quantity is the real part of the product. A quantity proportional to $\cos(\omega t+\varphi)$ with $0<\varphi<\pi$ leads $\cos\omega t$ by the phase $\varphi$, and one proportional to $\cos(\omega t-\varphi)$ lags it by $\varphi$. Amplitudes are peak values.

Two combinations of the material constants appear below: the diffusivity $D$ and the effusivity $e$,

$$
D=\frac{k}{C},\qquad e=\sqrt{kC}. \tag{2}
$$

The letter $e$ denotes the effusivity everywhere; exponentials are written $\exp$.

## 2. The heat equation

Consider the layer between two depths $x_1<x_2$. The heat stored in it per area changes at the rate at which heat enters at $x_1$ minus the rate at which it leaves at $x_2$:

$$
\int_{x_1}^{x_2} C\,\frac{\partial\theta}{\partial t}\,dx=q(x_1,t)-q(x_2,t)=-\int_{x_1}^{x_2}\frac{\partial q}{\partial x}\,dx .
$$

Since $x_1$ and $x_2$ are arbitrary, the integrands agree at each depth. Fourier's law for the deviation $\theta$ reads

$$
q=-k\,\frac{\partial\theta}{\partial x}, \tag{3}
$$

because the uniform part $T_m$ has no gradient. Inserting (3) into the balance and dividing by $C$ gives

$$
\frac{\partial\theta}{\partial t}=D\,\frac{\partial^2\theta}{\partial x^2}. \tag{4}
$$

## 3. The periodic solution

We seek the bounded solution of (4) that satisfies (1) and repeats itself with the period $P=2\pi/\omega$. Its Fourier coefficients in time are

$$
\theta_n(x)=\frac{1}{P}\int_0^P\theta(x,t)\exp(-in\omega t)\,dt,\qquad n=0,\pm1,\pm2,\dots
$$

Multiply (4) by $\exp(-in\omega t)/P$ and integrate over one period. On the left, integration by parts produces boundary terms that cancel by periodicity, and leaves $in\omega\,\theta_n$. Hence

$$
D\,\theta_n''(x)=in\omega\,\theta_n(x). \tag{5}
$$

**Positive $n$.** Trial solutions $\exp(\pm\sigma_n x)$ satisfy (5) if $\sigma_n^2=in\omega/D$. Since $(1+i)^2=2i$, the root with positive real part is

$$
\sigma_n=(1+i)\sqrt{\frac{n\omega}{2D}} .
$$

The general solution is $A_n\exp(-\sigma_n x)+B_n\exp(\sigma_n x)$. The second term grows without limit if $B_n\neq0$, while the first decays. A bounded $\theta$ has bounded coefficients $\theta_n$, so $B_n=0$, and $\theta_n(x)=\theta_n(0)\exp(-\sigma_n x)$.

**Negative $n$.** Because $\theta$ is real, $\theta_{-n}$ is the complex conjugate of $\theta_n$.

**The case $n=0$.** Equation (5) becomes $\theta_0''=0$, so $\theta_0$ is a linear function of $x$. Boundedness removes the slope, and $\theta_0$ equals its surface value.

The surface condition (1) has the coefficients $\theta_{1}(0)=\theta_{-1}(0)=T_0/2$, and all its other coefficients vanish. Therefore all $\theta_n(x)$ with $n\neq\pm1$ vanish as well. Writing $\sigma=\sigma_1$ and adding the two remaining terms, which are complex conjugates of each other, gives

$$
\theta(x,t)=\mathrm{Re}\left[T_0\exp(-\sigma x)\exp(i\omega t)\right]. \tag{6}
$$

A continuous periodic function is determined by its Fourier coefficients, so (6) is the one bounded periodic solution under the stated premises.

Define the penetration depth

$$
\mu=\sqrt{\frac{2D}{\omega}}=\sqrt{\frac{D}{\pi f}},\qquad\text{so that}\qquad \sigma=\frac{1+i}{\mu}. \tag{7}
$$

The exponent in (6) is then $-x/\mu+i(\omega t-x/\mu)$, and the real part is

$$
\boxed{\;\theta(x,t)=T_0\exp\left(-\frac{x}{\mu}\right)\cos\left(\omega t-\frac{x}{\mu}\right)\;} \tag{8}
$$

## 4. Attenuation and phase lag

Equation (8) contains one length, $\mu$, in two roles. The amplitude at depth $x$ is $T_0\exp(-x/\mu)$, so it falls by the factor $\exp(-1)$ over each distance $\mu$. The phase lag behind the surface is

$$
\varphi(x)=\frac{x}{\mu}, \tag{9}
$$

so it grows by one radian over the same distance. For two depths $x_1<x_2$ with temperature amplitudes $a_1$ and $a_2$, it follows that

$$
\ln\frac{a_1}{a_2}=\varphi(x_2)-\varphi(x_1)=\frac{x_2-x_1}{\mu}.
$$

The logarithmic attenuation and the phase difference in radians are equal.

A point of constant phase satisfies $\omega t-x/\mu=\text{const}$. It moves into the solid at the phase velocity

$$
v=\omega\mu=\sqrt{2D\omega}, \tag{10}
$$

and the oscillation at depth $x$ is delayed by $x/v$. The wavelength, over which the phase changes by $2\pi$, is $\lambda=2\pi\mu$. Over one wavelength the amplitude is multiplied by $\exp(-2\pi)$, which is 0.00187.

At fixed $D$, equation (7) gives $\mu\propto f^{-1/2}$ and equation (10) gives $v\propto f^{1/2}$. A fourfold frequency halves the penetration depth and doubles the phase velocity.

## 5. Heat flux and surface impedance

Let $\Theta(x)=T_0\exp(-\sigma x)$ be the complex amplitude of the temperature and $Q(x)$ that of the flux. Fourier's law (3) gives

$$
Q(x)=-k\,\Theta'(x)=k\sigma\,\Theta(x). \tag{11}
$$

The factor $k\sigma$ is evaluated with (7) and with $1+i=\sqrt2\exp(i\pi/4)$:

$$
k\sigma=k\sqrt{\frac{\omega}{2D}}\,(1+i)=k\sqrt{\frac{\omega}{D}}\,\exp\left(\frac{i\pi}{4}\right).
$$

From (2), $k/\sqrt D=k\sqrt{C/k}=\sqrt{kC}=e$. Thus

$$
k\sigma=e\sqrt{\omega}\,\exp\left(\frac{i\pi}{4}\right). \tag{12}
$$

The real part of $Q(x)\exp(i\omega t)$ is the flux at any depth,

$$
q(x,t)=e\sqrt{\omega}\,T_0\exp\left(-\frac{x}{\mu}\right)\cos\left(\omega t-\frac{x}{\mu}+\frac{\pi}{4}\right), \tag{13}
$$

and at the surface

$$
\boxed{\;q(0,t)=e\sqrt{\omega}\,T_0\cos\left(\omega t+\frac{\pi}{4}\right)\;} \tag{14}
$$

The surface flux has the amplitude $e\sqrt\omega\,T_0$ and leads the surface temperature by $\pi/4$, which is one eighth of a period.

The thermal surface impedance is defined here as the ratio of the complex temperature amplitude to the complex flux amplitude at $x=0$:

$$
\boxed{\;Z=\frac{\Theta(0)}{Q(0)}=\frac{1}{k\sigma}=\frac{1}{e\sqrt\omega}\exp\left(-\frac{i\pi}{4}\right)=\frac{1-i}{e\sqrt{2\omega}}\;} \tag{15}
$$

It refers to unit area and has the unit m² K/W. Its real part is positive, and its imaginary part has the same magnitude and the opposite sign. With the time factor $\exp(+i\omega t)$, the negative imaginary part expresses the lag of the temperature behind the flux.

**Prescribed flux.** Suppose that the surface flux $q_0\cos\omega t$ is imposed instead of the temperature. The harmonics still obey (5), and boundedness again selects the decaying exponentials. For $n\ge1$ the surface flux fixes $k\sigma_n\theta_n(0)$, so all harmonics with $n\neq0,\pm1$ vanish. The term $n=0$ is a constant, which is absorbed into $T_m$. Equation (15) then gives

$$
\theta(0,t)=\frac{q_0}{e\sqrt\omega}\cos\left(\omega t-\frac{\pi}{4}\right). \tag{16}
$$

At a fixed flux amplitude, the surface temperature amplitude is proportional to $f^{-1/2}$.

**Recovering the material constants.** The depth $\mu$ depends on the ratio $k/C$, and $|Z|$ depends on the product $kC$. Knowledge of both at a known frequency therefore determines $k$ and $C$ separately. From $D=\omega\mu^2/2$ and $e=1/(|Z|\sqrt\omega)$,

$$
k=e\sqrt D=\frac{\mu}{\sqrt2\,|Z|},\qquad C=\frac{e}{\sqrt D}=\frac{\sqrt2}{\omega\mu|Z|}. \tag{17}
$$

## 6. Energy balance

The flux (14) was obtained from the temperature gradient. It also follows from the stored heat. Relative to the uniform temperature $T_m$, the heat stored per area is

$$
U(t)=C\int_0^\infty\theta(x,t)\,dx
=C\mu T_0\int_0^\infty \exp(-u)\cos(\omega t-u)\,du,\qquad u=\frac{x}{\mu}.
$$

Expand $\cos(\omega t-u)=\cos\omega t\cos u+\sin\omega t\sin u$. The two integrals needed are

$$
\int_0^\infty\exp(-u)\cos u\,du=\int_0^\infty\exp(-u)\sin u\,du=\frac12 .
$$

With $\cos\omega t+\sin\omega t=\sqrt2\cos(\omega t-\pi/4)$, the stored heat becomes

$$
U(t)=\frac{C\mu T_0}{\sqrt2}\cos\left(\omega t-\frac{\pi}{4}\right). \tag{18}
$$

Its time derivative is

$$
\frac{dU}{dt}=-\frac{C\mu\omega T_0}{\sqrt2}\sin\left(\omega t-\frac{\pi}{4}\right)
=\frac{C\mu\omega T_0}{\sqrt2}\cos\left(\omega t+\frac{\pi}{4}\right),
$$

where $-\sin(\beta-\pi/4)=\cos(\beta+\pi/4)$ was used. The prefactor is $C\omega\mu/\sqrt2=C\sqrt{D\omega}=e\sqrt\omega$. The flux (13) vanishes as $x\to\infty$, so $dU/dt$ must equal the surface flux, and it does reproduce (14).

The heat $H$ that enters per area during the half-period of positive surface flux is the difference between the maximum and the minimum of $U$:

$$
H=\sqrt2\,C\mu T_0=\frac{2eT_0}{\sqrt\omega}. \tag{19}
$$

The same heat leaves during the other half-period, since $U$ is periodic.

## 7. Approach to the periodic state

Let the solid be at the uniform temperature $T_m$ until $t=0$, and let the surface follow (1) for $t>0$. The temperature deviation is then the periodic solution (8) plus a transient $w(x,t)$. By linearity, $w$ obeys (4) with

$$
w(0,t)=0,\qquad w(x,0)=-T_0\exp\left(-\frac{x}{\mu}\right)\cos\frac{x}{\mu}\quad(x>0).
$$

The second condition cancels the value of (8) at $t=0$. The method of images gives the bounded solution

$$
w(x,t)=\int_0^\infty G(x,y,t)\,w(y,0)\,dy,
$$

$$
G(x,y,t)=\frac{1}{\sqrt{4\pi Dt}}\left[\exp\left(-\frac{(x-y)^2}{4Dt}\right)-\exp\left(-\frac{(x+y)^2}{4Dt}\right)\right].
$$

For $x,y\ge0$ we have $(x-y)^2\le(x+y)^2$. The bracket therefore lies between 0 and 1, and $0\le G\le(4\pi Dt)^{-1/2}$. Since $|w(y,0)|\le T_0\exp(-y/\mu)$,

$$
|w(x,t)|\le\frac{T_0}{\sqrt{4\pi Dt}}\int_0^\infty\exp\left(-\frac{y}{\mu}\right)dy=\frac{T_0\,\mu}{\sqrt{4\pi Dt}} .
$$

Substituting $D=\omega\mu^2/2$ removes the material constants:

$$
|w(x,t)|\le\frac{T_0}{\sqrt{2\pi\omega t}}. \tag{20}
$$

This bound holds at every depth and tends to zero as $t\to\infty$. The temperature thus approaches the periodic solution (8). After $N$ periods, $\omega t=2\pi N$ and the bound is $T_0/(2\pi\sqrt N)$.

## 8. Numerical illustration: silicon modulated at 10 MHz

Consider a model silicon half-space whose surface temperature oscillates at $f=$ 10 MHz with the amplitude $T_0=$ 1 K. The conductivity is the compiled value $k=$ 130 W/(m K) (Ioffe Institute; temperature not stated). The heat capacity per volume is an assumed model parameter, $C=$ 1.6 × 10⁶ J/(m³ K). The results below belong to this model, with the premises of Section 1.

The angular frequency is $\omega=$ 6.28 × 10⁷ s⁻¹, and (2) gives the diffusivity $D=$ 8.12 × 10⁻⁵ m²/s. Equations (7), (10), (14), (15) and (19) then give:

| Quantity | Expression | Value |
|---|---|---|
| Penetration depth | $\mu=\sqrt{D/(\pi f)}$ | 1.61 µm |
| Wavelength | $\lambda=2\pi\mu$ | 10.1 µm |
| Phase velocity | $v=\omega\mu$ | 101 m/s |
| Surface flux amplitude | $e\sqrt\omega\,T_0$ | 1.14 × 10⁸ W/m² |
| Magnitude of surface impedance | $\lvert Z\rvert=1/(e\sqrt\omega)$ | 8.75 × 10⁻⁹ m² K/W |
| Time by which the flux leads | $1/(8f)$ | 12.5 ns |
| Heat entering per half-period | $H=2eT_0/\sqrt\omega$ | 3.64 J/m² |

At the depth $x=$ 3 µm, equation (8) gives a temperature amplitude of 0.155 K. The oscillation there lags the surface by 1.87 rad, which corresponds to a delay of 29.7 ns.

If the modulation starts from a uniform temperature, the bound (20) on the transient at a time 10 µs after the start is 0.0159 K.